# Chemical potential of copper atoms in a 5 nm particle: a numerical check

```python
# Result under test: an atom in a copper sphere of radius R has a chemical
# potential higher than in flat bulk copper by
#     delta_mu = 2 * gamma * omega / R
# gamma: surface energy, omega: volume per atom, R: sphere radius.
# Internal units: nm and eV. Vapour is treated as a dilute ideal gas.
# Also sized: facets, curvature-dependent gamma, heating, elastic compression.
from itertools import permutations, product
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.spatial import ConvexHull
from scipy.special import gammaln

J_M2 = 1e-18 / const.e       # J/m^2 to eV/nm^2
GPA = 1e9 * 1e-27 / const.e  # GPa to eV/nm^3
KB = const.k / const.e       # eV/K

gamma_si = 1.8
gamma = gamma_si * J_M2
omega = 0.0118
radius = 5.0


def raise_formula(r):
    return 2 * gamma * omega / r


def sphere_radius(n_atoms):
    return (3 * n_atoms * omega / (4 * np.pi)) ** (1 / 3)


def surface_energy(n_atoms):
    return gamma * 4 * np.pi * sphere_radius(n_atoms) ** 2


delta_mu = raise_formula(radius)
volume = 4 * np.pi * radius**3 / 3
n_atoms = volume / omega
assert round(delta_mu, 3) == 0.053

# Explicit cost of one more atom; discreteness error is about 1/(6N).
radii = [2.0, 5.0, 20.0, 100.0]
for r in radii:
    n = 4 * np.pi * r**3 / (3 * omega)
    step = surface_energy(n + 1) - surface_energy(n)
    assert abs(step / raise_formula(r) - 1) < 1e-4
one_atom_cost = surface_energy(n_atoms + 1) - surface_energy(n_atoms)
average_cost = surface_energy(n_atoms) / n_atoms
assert abs(average_cost / one_atom_cost - 1.5) < 1e-4

# Area gained per volume added, for uniform growth and for a bump at a pole.
nodes, weights = np.polynomial.legendre.leggauss(200)


def area_and_volume(amplitude, sharpness):
    bump = np.exp(sharpness * (nodes - 1))
    r = radius * (1 + amplitude * bump)
    slope = radius * amplitude * sharpness * bump
    root = np.sqrt(r**2 + (1 - nodes**2) * slope**2)
    area = 2 * np.pi * np.sum(weights * r * root)
    vol = 2 * np.pi / 3 * np.sum(weights * r**3)
    return np.array([area, vol])


area_per_volume = []
for sharpness in (0.0, 20.0):
    change = (area_and_volume(1e-4, sharpness)
              - area_and_volume(-1e-4, sharpness))
    area_per_volume.append(change[0] / change[1])
    assert abs(area_per_volume[-1] * radius / 2 - 1) < 1e-5

# Vapour: chemical potential from differences of F = -kT ln(q^N / N!).


def gas_mu_over_kt(number, log_q=np.log(1e9)):
    def free(n):
        return -(n * log_q - gammaln(n + 1))
    return free(number + 1) - free(number)


temperatures = [300.0, 673.0]
ratios = [np.exp(delta_mu / (KB * t)) for t in temperatures]
for t, ratio in zip(temperatures, ratios):
    gas_rise = KB * t * (gas_mu_over_kt(1e6 * ratio) - gas_mu_over_kt(1e6))
    assert abs(gas_rise / delta_mu - 1) < 1e-5
thermal_radius = 2 * gamma * omega / (KB * temperatures[0])
n_thermal = 4 * np.pi * thermal_radius**3 / (3 * omega)
thermal_step = surface_energy(n_thermal + 1) - surface_energy(n_thermal)
assert abs(thermal_step / (KB * temperatures[0]) - 1) < 1e-4

# Elastic compression: minimize over finite uniform strain, then vary N.
stress_si, bulk_gpa = 2.0, 140.0
stress, bulk = stress_si * J_M2, bulk_gpa * GPA


def relaxation(n):
    r = sphere_radius(n)

    def energy(strain):
        elastic = n * omega * bulk / 2 * ((1 + strain) ** 3 - 1) ** 2
        surface = 4 * np.pi * r**2 * stress * ((1 + strain) ** 2 - 1)
        return elastic + surface
    best = minimize_scalar(energy, bounds=(-0.02, 0.02), method="bounded",
                           options={"xatol": 1e-10})
    return best.fun, best.x


dn = 1e-3 * n_atoms
elastic_shift = (relaxation(n_atoms + dn)[0]
                 - relaxation(n_atoms - dn)[0]) / (2 * dn)
strain = relaxation(n_atoms)[1]
pressure = -bulk * ((1 + strain) ** 3 - 1)
# The formulas are first order in strain (about 0.002), hence 1 percent.
assert abs(pressure / (2 * stress / radius) - 1) < 0.01
elastic_formula = -2 * stress**2 * omega / (3 * bulk * radius**2)
assert abs(elastic_shift / elastic_formula - 1) < 0.01

# Facets: truncated octahedron of the same volume and the same gamma.
corners = np.array(sorted({p for s in product((1, -1), repeat=2)
                           for p in permutations((0, s[0], 2 * s[1]))}), float)
hull = ConvexHull(corners)
scale = (volume / hull.volume) ** (1 / 3)
grown = ConvexHull(corners * scale * (1 + 1e-4))
shrunk = ConvexHull(corners * scale * (1 - 1e-4))
facet_mu = (gamma * omega * (grown.area - shrunk.area)
            / (grown.volume - shrunk.volume))
facet_area = hull.area * scale**2
facet_formula = 2 * gamma * facet_area * omega / (3 * volume)
assert abs(facet_mu / facet_formula - 1) < 1e-6
area_ratio = facet_area / (4 * np.pi * radius**2)
assert area_ratio > 1
facet_ratio = np.exp(facet_mu / (KB * temperatures[0]))

# Curvature-dependent surface energy gamma * (1 - 2 * delta / R).
delta = 0.1


def curved_energy(n):
    return surface_energy(n) * (1 - 2 * delta / sphere_radius(n))


curved_mu = (curved_energy(n_atoms + dn) - curved_energy(n_atoms - dn)) / (2 * dn)
assert abs(curved_mu / (delta_mu * (1 - delta / radius)) - 1) < 1e-5
curved_shift = curved_mu - delta_mu

# Heating from 300 K to 673 K with rough material coefficients.
gamma_slope = -2e-4   # J/m^2/K
expansion = 1.7e-5    # linear, 1/K
heating = temperatures[1] - temperatures[0]
gamma_shift = 2 * gamma_slope * heating * J_M2 * omega / radius
omega_shift = delta_mu * ((1 + expansion * heating) ** 3 - 1)

print(f"surface energy: {gamma_si:.1f} J/m^2")
print(f"surface energy converted: {gamma:.3f} eV/nm^2")
print(f"atomic volume: {omega:.4f} nm^3")
print(f"particle radius: {radius:.1f} nm")
print(f"particle volume: {volume:.1f} nm^3")
print(f"number of atoms: {n_atoms:.0f}")
print(f"sphere area: {4 * np.pi * radius**2:.1f} nm^2")
print(f"total surface energy: {surface_energy(n_atoms):.0f} eV")
print(f"area added per atom, 2*omega/R: {2 * omega / radius:.5f} nm^2")
print(f"chemical potential raise, formula: {delta_mu:.5f} eV")
print(f"same, in molar units: {delta_mu * const.e * const.N_A / 1e3:.2f} kJ/mol")
print(f"cost of one more atom, explicit: {one_atom_cost:.5f} eV")
print(f"average surface energy per atom: {average_cost:.5f} eV")
print(f"dA/dV, uniform growth: {area_per_volume[0]:.5f} 1/nm")
print(f"dA/dV, bump at one pole: {area_per_volume[1]:.5f} 1/nm")
for r in radii:
    print(f"raise at R = {r:.0f} nm: {raise_formula(r):.5f} eV")
for t, ratio in zip(temperatures, ratios):
    print(f"thermal energy kT at {t:.0f} K: {KB * t:.5f} eV")
    print(f"vapour pressure ratio at {t:.0f} K: {ratio:.2f} (no unit)")
print(f"radius where raise = kT at 300 K: {thermal_radius:.2f} nm")
print(f"facets, area relative to sphere: {area_ratio:.4f} (no unit)")
print(f"facets, raise at equal volume: {facet_mu:.5f} eV")
print(f"facets, shift of raise: {facet_mu - delta_mu:+.5f} eV")
print(f"facets, vapour ratio at 300 K: {facet_ratio:.2f} (no unit)")
print(f"curvature length delta (rough): {delta:.1f} nm")
print(f"curvature, shift for positive delta: {curved_shift:+.5f} eV")
print(f"slope of gamma (rough): {gamma_slope * 1e3:.1f} mJ/m^2/K")
print(f"heating to 673 K, shift from gamma: {gamma_shift:+.5f} eV")
print(f"linear expansion (rough): {expansion * 1e6:.0f} ppm/K")
print(f"heating to 673 K, shift from atomic volume at fixed R: {omega_shift:+.5f} eV")
print(f"surface stress (rough): {stress_si:.1f} J/m^2")
print(f"bulk modulus (rough): {bulk_gpa:.0f} GPa")
print(f"internal pressure: {pressure / GPA:.3f} GPa")
print(f"linear elastic strain: {strain * 100:.3f} percent")
print(f"elastic shift of raise, R taken before compression: {elastic_shift * 1e6:.1f} micro-eV")
print("every check passed")
```

It prints:

```
surface energy: 1.8 J/m^2
surface energy converted: 11.235 eV/nm^2
atomic volume: 0.0118 nm^3
particle radius: 5.0 nm
particle volume: 523.6 nm^3
number of atoms: 44373
sphere area: 314.2 nm^2
total surface energy: 3529 eV
area added per atom, 2*omega/R: 0.00472 nm^2
chemical potential raise, formula: 0.05303 eV
same, in molar units: 5.12 kJ/mol
cost of one more atom, explicit: 0.05303 eV
average surface energy per atom: 0.07954 eV
dA/dV, uniform growth: 0.40000 1/nm
dA/dV, bump at one pole: 0.40000 1/nm
raise at R = 2 nm: 0.13257 eV
raise at R = 5 nm: 0.05303 eV
raise at R = 20 nm: 0.01326 eV
raise at R = 100 nm: 0.00265 eV
thermal energy kT at 300 K: 0.02585 eV
vapour pressure ratio at 300 K: 7.78 (no unit)
thermal energy kT at 673 K: 0.05799 eV
vapour pressure ratio at 673 K: 2.50 (no unit)
radius where raise = kT at 300 K: 10.26 nm
facets, area relative to sphere: 1.0990 (no unit)
facets, raise at equal volume: 0.05828 eV
facets, shift of raise: +0.00525 eV
facets, vapour ratio at 300 K: 9.53 (no unit)
curvature length delta (rough): 0.1 nm
curvature, shift for positive delta: -0.00106 eV
slope of gamma (rough): -0.2 mJ/m^2/K
heating to 673 K, shift from gamma: -0.00220 eV
linear expansion (rough): 17 ppm/K
heating to 673 K, shift from atomic volume at fixed R: +0.00102 eV
surface stress (rough): 2.0 J/m^2
bulk modulus (rough): 140 GPa
internal pressure: 0.802 GPa
linear elastic strain: -0.191 percent
elastic shift of raise, R taken before compression: -56.1 micro-eV
every check passed
```
